**Planar Hull cutoff tested by electron trajectories**

Electrons emitted at rest from a plane cathode cannot reach an anode at distance d and potential V when the parallel magnetic field exceeds B_H = sqrt(2mV/e)/d, where e and m are the electron's charge and mass. B_H is the actual cutoff if the potential φ(x) stays on or above V(x/d)² and the electron can leave the cathode in finite time. The program integrates the Lorentz force, finds each cutoff by bisection, and asserts agreement with the formula for four profiles that meet the condition and with the lower cutoff for one that does not. It also asserts the two conservation laws along the trajectories, the flight times against quadrature, and the formulas for emission speed, a decaying field and relativistic motion. For 400 V and 50 mm the output gives B_H = 1.349 mT, while the profile that dips below the parabola cuts off at 1.206 mT. An emission energy of 4 eV shifts the cutoff by up to about 10%, and a field that stays parallel to the plates but decays over 10 mm raises the surface field needed with a cathode sheath to 6.79 mT. The collision figures are estimates from a rough, constant cross-section.

## Numerical verification

```python
"""Planar Hull cutoff.

Result under test: electrons leaving a plane cathode (x = 0, potential 0) at
rest, in a uniform field B parallel to the plates, cannot reach a plane anode
(x = gap, potential V) when B > B_H = sqrt(2 m V / e) / gap.  B_H is the actual
cutoff if phi(x) >= V (x/gap)^2 in the gap; otherwise the cutoff is the lower
value min over x of sqrt(2 m phi(x) / e) / x.  Both statements need phi > 0 in
the gap and an electron that can leave the cathode in finite time.
Symbols: e, m charge and mass of the electron; phi potential; s = x/gap.
Cutoffs are found by integrating the Lorentz force and bisecting on B.
SI units inside the program; mT, mm, ns in the printout.
"""
from math import sqrt, exp, sin, cos, pi, hypot
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.constants import e, m_e, c, k, torr

q_m = e / m_e
V = 400.0              # discharge voltage, V
gap = 0.050            # cathode to anode, m
sheath = 0.001         # cathode sheath thickness, m
B_work = 0.030         # field at the target, T
pressure_mTorr = 5.0
T_gas = 300.0          # K
sigma = 5e-20          # rough electron-argon cross-section, m^2
W_emit = 4.0           # rough energy of secondary electrons, eV
decay_length = 0.010   # rough decay length of a magnetron field, m
a = sheath / gap


def hull(voltage):
    return sqrt(2 * m_e * voltage / e) / gap


# Each profile: phi/V and its derivative with respect to s.
profiles = {
    "vacuum (linear)": (lambda s: s, lambda s: 1.0),
    "space charge 4/3": (lambda s: max(s, 0.0) ** (4 / 3),
                         lambda s: 4 / 3 * max(s, 0.0) ** (1 / 3)),
    "cathode sheath": (
        lambda s: 1 - max(1 - s / a, 0.0) ** (4 / 3),
        lambda s: 4 / (3 * a) * max(1 - s / a, 0.0) ** (1 / 3)),
    "hump above anode": (lambda s: s + 0.8 * sin(pi * s),
                         lambda s: 1 + 0.8 * pi * cos(pi * s)),
    "dip below parabola": (lambda s: 0.2 * s + 0.8 * s ** 3,
                           lambda s: 0.2 + 2.4 * s ** 2),
}


def fly(B, profile, voltage=V, start=(0.0, 0.0), relativistic=False,
        decay=None, stop=1.5):
    """Integrate until the first turning point or until x = stop*gap.
    State: x, momentum/m along x and y, path length."""
    slope = profile[1]

    def motion(t, state):
        x, ux, uy, path = state
        gamma = sqrt(1 + (ux * ux + uy * uy) / c**2) if relativistic else 1.0
        vx, vy = ux / gamma, uy / gamma
        field = B * exp(-x / decay) if decay else B
        return [vx, q_m * (voltage / gap * slope(x / gap) - vy * field),
                q_m * vx * field, hypot(vx, vy)]

    def turn(t, state):
        return state[1]
    turn.terminal, turn.direction = True, -1

    def far(t, state):
        return state[0] - stop * gap
    far.terminal, far.direction = True, 1

    # A tiny offset lets the electron leave a cathode with zero surface field.
    first = [1e-12 * gap, start[0], start[1], 0.0]
    t_max = 200 * gap / sqrt(2 * q_m * voltage)
    sol = solve_ivp(motion, (0, t_max), first, method="DOP853", rtol=1e-9,
                    atol=[1e-17, 1e-5, 1e-5, 1e-12], events=[turn, far])
    assert sol.status == 1
    return sol


def cutoff(profile, low=0.6, high=1.4, voltage=V, **options):
    """Largest field at which the electron still gets to x = gap."""
    low, high = low * hull(voltage), high * hull(voltage)
    assert fly(low, profile, voltage, **options).y[0, -1] >= gap
    assert fly(high, profile, voltage, **options).y[0, -1] < gap
    for _ in range(17):
        middle = (low + high) / 2
        if fly(middle, profile, voltage, **options).y[0, -1] >= gap:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def close(x, y, tolerance):
    assert abs(x / y - 1) < tolerance, (x, y)


s_grid = np.linspace(0, 1, 4001)[1:]


def lowest_limit(profile, decay=None):
    """Minimum over x of sqrt(2 m phi/e) / (integral of B/B(0) from 0 to x)."""
    return min(sqrt(2 * m_e * V * profile[0](s) / e)
               / (decay * (1 - exp(-s * gap / decay)) if decay else s * gap)
               for s in s_grid)


B_H = hull(V)
v_V = sqrt(2 * q_m * V)
print(f"voltage V = {V:.0f} V, gap d = {gap*1e3:.0f} mm")
print(f"sheath = {sheath*1e3:.1f} mm, target field = {B_work*1e3:.0f} mT")
print(f"nonrelativistic speed after falling through V = {v_V:.4e} m/s")
print(f"product B_H*d = {B_H*gap*1e6:.3f} mT mm")
print(f"Hull field B_H = {B_H*1e3:.4f} mT = {B_H*1e4:.3f} gauss")

print("profile: cutoff by trajectories; min of phi/(V s^2)")
for name, profile in profiles.items():
    found = cutoff(profile)
    close(found, lowest_limit(profile), 3e-5)
    smallest = min(profile[0](s) / s**2 for s in s_grid)
    if name == "dip below parabola":
        assert smallest < 1
        close(found, sqrt(0.8) * B_H, 3e-5)
    else:
        assert smallest > 1 - 1e-12
        close(found, B_H, 3e-5)
    print(f"  {name}: {found*1e3:.4f} mT; {smallest:.4f}")

B_test = 0.9 * B_H
print(f"flight at 0.9 B_H = {B_test*1e3:.4f} mT:")
for name, profile in profiles.items():
    sol = fly(B_test, profile, stop=1.0)
    x, vx, vy = sol.y[:3]
    phi = np.array([V * profile[0](p / gap) for p in x])
    # The two conservation laws, checked along the whole trajectory.
    assert np.max(abs(vy - q_m * B_test * x)) < 1e-6 * v_V
    assert np.max(abs(vx**2 + vy**2 - 2 * q_m * phi)) < 1e-6 * v_V**2
    if name == "dip below parabola":
        assert x[-1] < 0.9 * gap
        print(f"  {name}: turns back at {x[-1]*1e3:.2f} mm")
    else:
        def integrand(u):
            s = u**3
            return 3 * gap * u**2 / sqrt(v_V**2 * profile[0](s)
                                         - (q_m * B_test * gap * s)**2)
        edge = a ** (1 / 3)
        time = (quad(integrand, 0, edge, limit=200)[0]
                + quad(integrand, edge, 1, limit=200)[0])
        # The starting offset shifts the time by about 1e-4 for the 4/3 law.
        close(sol.t[-1], time, 1e-3)
        print(f"  {name}: reaches anode in {time*1e9:.2f} ns")

# Turning height and path at the working field, with the sheath profile.
sheath_profile = profiles["cathode sheath"]
linear = profiles["vacuum (linear)"]
arch = fly(B_work, sheath_profile)
height = B_H * gap / B_work
assert height > sheath
close(arch.y[0, -1], height, 1e-5)
print(f"B_work/B_H = {B_work/B_H:.2f}")
print(f"turning height at working field = {height*1e3:.3f} mm")

# Neglected effect 1: energy of emission.
v0 = sqrt(2 * q_m * W_emit)
print(f"emission energy = {W_emit:.0f} eV, speed = {v0:.3e} m/s")
for label, start in (("normal", (v0, 0.0)), ("tangential, helping", (0.0, -v0)),
                     ("tangential, opposing", (0.0, v0))):
    formula = (sqrt(v_V**2 + v0**2) - start[1]) / (q_m * gap)
    close(cutoff(linear, start=start), formula, 3e-5)
    print(f"  {label}: cutoff {formula*1e3:.4f} mT, "
          f"shift {100*(formula/B_H-1):+.2f} %")

# Neglected effect 2: the field decays away from the target.
mean_factor = decay_length / gap * (1 - exp(-gap / decay_length))
surface = B_H / mean_factor
close(cutoff(sheath_profile, 2, 8, decay=decay_length), surface, 3e-5)
surface_vacuum = lowest_limit(linear, decay_length)
close(cutoff(linear, 2, 8, decay=decay_length), surface_vacuum, 3e-5)
assert surface_vacuum < 0.9 * surface
print(f"field decay length = {decay_length*1e3:.0f} mm")
print(f"  mean field / surface field = {mean_factor:.4f}")
print(f"  surface field at cutoff, sheath profile = {surface*1e3:.3f} mT")
print(f"  same, linear profile = {surface_vacuum*1e3:.3f} mT")

# Neglected effect 3: collisions with the gas.
density = pressure_mTorr * 1e-3 * torr / (k * T_gas)
free_path = 1 / (density * sigma)
grazing = fly(B_H, sheath_profile)
print(f"gas: {pressure_mTorr:.0f} mTorr, {T_gas:.0f} K, "
      f"density {density:.3e} m^-3")
print(f"cross-section = {sigma:.1e} m^2, free path = {free_path*1e3:.1f} mm")
for label, path in (("cathode to anode at B_H", grazing.y[3, -1]),
                    ("out and back at working field", 2 * arch.y[3, -1])):
    print(f"  {label}: path {path*1e3:.2f} mm, "
          f"collision chance {100*(1-exp(-path/free_path)):.1f} %")

# Neglected effect 4: relativity, tested where it is large enough to see.
V_high = 1e5


def relativistic_factor(voltage):
    return sqrt(1 + e * voltage / (2 * m_e * c**2))


close(cutoff(linear, voltage=V_high, relativistic=True),
      hull(V_high) * relativistic_factor(V_high), 3e-5)
print(f"relativistic shift at {V:.0f} V = "
      f"{100*(relativistic_factor(V)-1):.4f} %")
print(f"relativistic shift at {V_high/1e3:.0f} kV = "
      f"{100*(relativistic_factor(V_high)-1):.2f} %")

print("all good")
```

Output:

```
voltage V = 400 V, gap d = 50 mm
sheath = 1.0 mm, target field = 30 mT
nonrelativistic speed after falling through V = 1.1862e+07 m/s
product B_H*d = 67.443 mT mm
Hull field B_H = 1.3489 mT = 13.489 gauss
profile: cutoff by trajectories; min of phi/(V s^2)
  vacuum (linear): 1.3488 mT; 1.0000
  space charge 4/3: 1.3488 mT; 1.0000
  cathode sheath: 1.3488 mT; 1.0000
  hump above anode: 1.3488 mT; 1.0000
  dip below parabola: 1.2064 mT; 0.8000
flight at 0.9 B_H = 1.2140 mT:
  vacuum (linear): reaches anode in 10.49 ns
  space charge 4/3: reaches anode in 15.73 ns
  cathode sheath: reaches anode in 5.31 ns
  hump above anode: reaches anode in 5.91 ns
  dip below parabola: turns back at 21.35 mm
B_work/B_H = 22.24
turning height at working field = 2.248 mm
emission energy = 4 eV, speed = 1.186e+06 m/s
  normal: cutoff 1.3556 mT, shift +0.50 %
  tangential, helping: cutoff 1.4905 mT, shift +10.50 %
  tangential, opposing: cutoff 1.2207 mT, shift -9.50 %
field decay length = 10 mm
  mean field / surface field = 0.1987
  surface field at cutoff, sheath profile = 6.790 mT
  same, linear profile = 4.726 mT
gas: 5 mTorr, 300 K, density 1.609e+20 m^-3
cross-section = 5.0e-20 m^2, free path = 124.3 mm
  cathode to anode at B_H: path 78.54 mm, collision chance 46.8 %
  out and back at working field: path 7.09 mm, collision chance 5.5 %
relativistic shift at 400 V = 0.0196 %
relativistic shift at 100 kV = 4.78 %
all good
```
